# Bath, cluster and core orbitals of a Slater determinant: a program that tests the result

```python
# Density-matrix embedding bath of a Slater determinant.
# L orthonormal orbitals, first nF = fragment F, the rest = environment E; N electrons.
# gamma_pq = <c_q^+ c_p> = (C C^+)_pq, blocks A = gamma_FF, B = gamma_EF, D = gamma_EE.
# lam = eigenvalues of A (vectors v); n0, n1 = number equal to 0, 1; s = singular values
# of B; nb = rank B; bath = range of B; R = rest of the environment.
# Under test: s^2 = lam(1-lam); nb = nF-n0-n1 <= min(nF, L-nF, N, L-N);
# D b = (1-lam) b for b = B v/s; the cluster F+bath holds exactly nb+n1 electrons
# (half filled iff n0 = n1); R has occupations 0/1 with N-nb-n1 filled; the state is a
# product of pair orbitals sqrt(lam) f + sqrt(1-lam) b, the n1 filled fragment orbitals
# and core; Schmidt rank 2^nb.
# The reference side is the explicit Fock-space vector (Jordan-Wigner matrices).
import numpy as np
import scipy.sparse as sp
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, mcscf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
norm = np.linalg.norm
TOL = 1e-9

def creators(L):
    up = sp.csr_matrix([[0., 0.], [1., 0.]])
    Z = sp.csr_matrix([[1., 0.], [0., -1.]])
    ops = []
    for p in range(L):
        m = sp.identity(1, format='csr')
        for q in range(L):
            m = sp.kron(m, Z if q < p else (up if q == p else sp.identity(2)), format='csr')
        ops.append(m)
    return ops

def create(phi, cd):
    op = cd[0] * complex(phi[0])
    for p in range(1, len(cd)):
        op = op + cd[p] * complex(phi[p])
    return op

def determinant(orbitals, cd):
    psi = np.zeros(2 ** len(cd), complex)
    psi[0] = 1.0
    for phi in reversed(orbitals):
        psi = create(phi, cd) @ psi
    return psi

def number(orbitals, psi, cd):
    out = np.zeros_like(psi)
    for phi in orbitals:
        ad = create(phi, cd)
        out = out + ad @ (ad.conj().T @ psi)
    return out

def variance(npsi, psi):
    return np.vdot(npsi, npsi).real - np.vdot(psi, npsi).real ** 2

def analyse(C, nF):
    L, N = C.shape
    nE = L - nF
    cd = creators(L)
    psi = determinant(list(C.T), cd)
    W = np.array([c.T @ psi for c in cd])
    g = W @ W.conj().T                      # density from the many-body vector
    assert norm(g - C @ C.conj().T) < TOL and norm(g @ g - g) < TOL
    A, B, D = g[:nF, :nF], g[nF:, :nF], g[nF:, nF:]
    U, s, _ = np.linalg.svd(B)
    nb = int(np.sum(s > 1e-5))
    lam, V = np.linalg.eigh(A)
    empty, full = lam < 1e-10, lam > 1 - 1e-10
    ent = ~(empty | full)
    n0, n1 = int(empty.sum()), int(full.sum())
    s2 = np.zeros(nF)
    s2[:len(s)] = s ** 2
    assert norm(np.sort(s2) - np.sort(lam * (1 - lam))) < TOL
    assert nb == nF - n0 - n1 and nb <= min(nF, nE, N, L - N)
    le = lam[ent]
    b = B @ V[:, ent] / np.sqrt(le * (1 - le))
    assert norm(b.conj().T @ b - np.eye(nb)) < 1e-7
    assert norm(b @ b.conj().T - U[:, :nb] @ U[:, :nb].conj().T) < 1e-7
    assert norm(D @ b - b * (1 - le)) < 1e-7
    inF = lambda x: np.concatenate([x, np.zeros(nE)])
    inE = lambda x: np.concatenate([np.zeros(nF), x])
    frag = [inF(x) for x in np.eye(nF)]
    ncl_psi = number(frag + [inE(x) for x in U[:, :nb].T], psi, cd)
    assert norm(ncl_psi - (nb + n1) * psi) < TOL
    ncl = np.vdot(psi, ncl_psi).real
    assert (abs(2 * ncl - (nF + nb)) < TOL) == (n0 == n1)
    varF = variance(number(frag, psi, cd), psi)
    assert abs(varF - np.sum(s ** 2)) < TOL
    for i in range(nb):                     # cluster with one bath orbital removed
        cut = ncl_psi - number([inE(b[:, i])], psi, cd)
        assert abs(variance(cut, psi) - le[i] * (1 - le[i])) < 1e-7
    core, virt, occR = [], [], np.zeros(0)
    if nE > nb:
        R = U[:, nb:]
        assert norm(R.conj().T @ D @ U[:, :nb]) < TOL and norm(R.conj().T @ B) < TOL
        occR, X = np.linalg.eigh(R.conj().T @ D @ R)
        for o, x in zip(occR, (R @ X).T):
            assert norm(number([inE(x)], psi, cd) - round(o) * psi) < TOL
            (core if round(o) == 1 else virt).append(inE(x))
    assert len(core) == N - nb - n1
    pairs = [np.sqrt(l) * inF(v) + np.sqrt(1 - l) * inE(x)
             for l, v, x in zip(le, V[:, ent].T, b.T)]
    rebuilt = determinant(pairs + [inF(v) for v in V[:, full].T] + core, cd)
    overlap = abs(np.vdot(rebuilt, psi))
    assert abs(overlap - 1) < 1e-7
    sv = np.linalg.svd(psi.reshape(2 ** nF, 2 ** nE), compute_uv=False)
    w = np.ones(1)
    for l in le:
        w = np.kron(w, [l, 1 - l])
    rank = int(np.sum(sv > 1e-11))
    assert rank == 2 ** nb and norm(sv[:rank] ** 2 - np.sort(w)[::-1]) < TOL
    pw = sv[:rank] ** 2
    S = -np.sum(pw * np.log(pw))
    assert abs(S + np.sum(le * np.log(le) + (1 - le) * np.log(1 - le))) < 1e-7
    return dict(g=g, lam=lam, le=le, v=V[:, ent], b=b, s=s, nb=nb, n0=n0, n1=n1, ncl=ncl,
                core=core, virt=virt, occR=occR, w=pw, S=S, varF=varF, ov=overlap)

fmt = lambda x: ' '.join(f'{float(np.real(y)) + 0.0:.6f}' for y in np.round(np.ravel(x), 10))

# random complex determinants
rng = np.random.default_rng(7)
def random_orbitals(L, N):
    return np.linalg.qr(rng.normal(size=(L, N)) + 1j * rng.normal(size=(L, N)))[0]
L, cases, fullbath, half = 7, 0, 0, 0
for nF in range(1, L):
    for N in range(1, L):
        r = analyse(random_orbitals(L, N), nF)
        assert r['nb'] == min(nF, L - nF, N, L - N)
        assert r['n0'] == max(0, nF - N) and r['n1'] == max(0, nF + N - L)
        cases += 1
        fullbath += r['nb'] == nF
        half += abs(2 * r['ncl'] - nF - r['nb']) < TOL
print(f'random determinants L={L}: cases {cases}, nb=nF in {fullbath}, half filled in {half}')
C = np.zeros((7, 3), complex)
C[0, 0] = 1
C[1:, 1:] = random_orbitals(6, 2)
r = analyse(C, 2)
assert r['n1'] == 1 and r['nb'] == 1
print(f"filled fragment orbital L=7 N=3 nF=2: nb {r['nb']}, n1 {r['n1']}, "
      f"cluster {2 + r['nb']} orbitals, {r['ncl']:.6f} electrons")

# linear H4
d = 1.8
def rhf(basis):
    mol = gto.M(atom=[('H', (0, 0, d * i)) for i in range(4)], unit='Bohr',
                basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    e, u = np.linalg.eigh(mol.intor('int1e_ovlp'))
    return mol, mf, u * np.sqrt(e) @ u.T, u / np.sqrt(e) @ u.T
mol, mf, Sh, X = rhf('sto-3g')
Cao = mf.mo_coeff[:, :2]
P = Cao @ Cao.T
assert norm(P @ Sh @ Sh @ P - P) < TOL and norm(P @ P - P) > 1e-2
Cl = Sh @ Cao
r = analyse(Cl, 1)
g = r['g'].real
lam = g[0, 0]
s = r['s'][0]
bath = np.concatenate([[0], g[1:, 0] / s])
fix = lambda x: (x * np.conj(x[np.argmax(abs(x))]) / abs(x).max()).real
core, virt = fix(r['core'][0]), fix(r['virt'][0])
print(f'H4 spacing {d} bohr, RHF/STO-3G, Lowdin, L=4, N=2 per spin, fragment H1')
print(f'|P^2-P| in the raw AO basis {norm(P @ P - P):.6f}')
for i in range(4):
    print(f'gamma row {i + 1}: {fmt(g[i])}')
print(f"nb {r['nb']}, n0 {r['n0']}, n1 {r['n1']}")
print(f'lambda {lam:.6f}, 1-lambda {1 - lam:.6f}, s {s:.6f}, s^2 {s * s:.6f}')
print(f'sqrt(lambda) {np.sqrt(lam):.6f}, sqrt(1-lambda) {np.sqrt(1 - lam):.6f}')
print('bath orbital:', fmt(bath))
print('core orbital:', fmt(core))
print('empty orbital:', fmt(virt))
Q = np.array([np.eye(4)[0], bath, core, virt]).T
gq = Q.T @ g @ Q
for i, name in enumerate(['frag', 'bath', 'core', 'empty']):
    print(f'rotated gamma, row {name}: {fmt(gq[i])}')
Cso = np.zeros((8, 4))
Cso[np.ix_([0, 2, 3, 4], [0, 1])] = Cl
Cso[np.ix_([1, 5, 6, 7], [2, 3])] = Cl
rs = analyse(Cso, 2)
assert rs['nb'] == 2 and abs(rs['S'] - 2 * r['S']) < 1e-8
print(f"both spins: cluster {2 + rs['nb']} spin orbitals, {rs['ncl']:.6f} electrons")
print('Schmidt weights:', fmt(rs['w']))
print(f"entropy {rs['S']:.6f} nat, ln 4 = {np.log(4):.6f}")
print(f"fragment number variance {rs['varF']:.6f}, |overlap| rebuilt {rs['ov']:.8f}")

# frozen-core cluster Hamiltonian
tr4 = lambda e, M: np.einsum('pqrs,pi,qj,rk,sl->ijkl', e, M, M, M, M, optimize=True)
h = X @ mf.get_hcore() @ X
eri = tr4(mol.intor('int2e'), X)
Dc = 2 * np.outer(core, core)
Vc = np.einsum('pqrs,rs->pq', eri, Dc) - 0.5 * np.einsum('prsq,rs->pq', eri, Dc)
Ecore = mol.energy_nuc() + np.sum(Dc * h) + 0.5 * np.sum(Dc * Vc)
T = Q[:, :2]
hcl, ecl = T.T @ (h + Vc) @ T, tr4(eri, T)
def emf(t):
    o = np.array([np.cos(t), np.sin(t)])
    return Ecore + 2 * o @ hcl @ o + np.einsum('pqrs,p,q,r,s', ecl, o, o, o, o)
grid = np.linspace(0, np.pi, 181)
t0 = grid[np.argmin([emf(t) for t in grid])]
opt = minimize_scalar(emf, bounds=(t0 - 0.03, t0 + 0.03), method='bounded',
                      options={'xatol': 1e-10})
# the angle at a quadratic minimum is resolved only to the square root of rounding error
assert abs(opt.fun - mf.e_tot) < 1e-9 and abs(np.cos(opt.x) ** 2 - lam) < 1e-5
Ecl = fci.direct_spin1.FCI(mol).kernel(hcl, ecl, 2, (1, 1), ecore=Ecore)[0]
mc = mcscf.CASCI(mf, 2, 2)
mc.canonicalization = False
assert abs(mc.kernel(X @ Q[:, [2, 0, 1, 3]])[0] - Ecl) < 1e-8
Cm = Sh @ mf.mo_coeff
solver = fci.direct_spin1.FCI(mol)
Efci, ci = solver.kernel(Cm.T @ h @ Cm, tr4(eri, Cm), 4, (2, 2), ecore=mol.energy_nuc())
assert Efci < Ecl < mf.e_tot - 1e-4
print(f'E_nuc {mol.energy_nuc():.6f} Ha, E_core (with E_nuc) {Ecore:.6f} Ha')
print(f'h_cl ff fb bb: {fmt([hcl[0, 0], hcl[0, 1], hcl[1, 1]])} Ha')
print(f'(ff|ff) (bb|bb) (ff|bb): {fmt([ecl[0,0,0,0], ecl[1,1,1,1], ecl[0,0,1,1]])} Ha')
print(f'(ff|fb) (fb|fb) (fb|bb): {fmt([ecl[0,0,0,1], ecl[0,1,0,1], ecl[0,1,1,1]])} Ha')
print(f'cluster mean-field minimum {opt.fun:.8f} Ha at cos^2 = {np.cos(opt.x) ** 2:.5f}')
print(f'E_RHF {mf.e_tot:.8f} Ha')
print(f'E cluster FCI {Ecl:.8f} Ha, E full FCI {Efci:.8f} Ha')
print(f'cluster lowering {Ecl - mf.e_tot:.6f} Ha = {(Ecl - mf.e_tot) * EV:.4f} eV')
print(f'full correlation {Efci - mf.e_tot:.6f} Ha = {(Efci - mf.e_tot) * EV:.4f} eV')
print(f'fraction {(Ecl - mf.e_tot) / (Efci - mf.e_tot):.4f}')

# FCI density of this H4 chain: decoupling and purity fail
gf = Cm @ solver.make_rdm1(ci, 4, (2, 2)) @ Cm.T / 2
U, sf, Vh = np.linalg.svd(gf[1:, :1])
R, Df = U[:, 1:], gf[1:, 1:]
coup = R.T @ Df @ U[:, 0]
M = gf - gf @ gf
assert norm(coup + R.T @ M[1:, 0] * Vh[0, 0] / sf[0]) < TOL and norm(coup) > 1e-3
occf = np.linalg.eigvalsh(R.T @ Df @ R)
assert np.all(occf > 1e-3) and np.all(occf < 1 - 1e-3)
print('FCI natural occupations per spin:', fmt(np.linalg.eigvalsh(gf)[::-1]))
print(f'FCI: gamma_11 {gf[0,0]:.6f}, s^2 {sf[0]**2:.6f}, '
      f'gamma_11(1-gamma_11) {gf[0,0]*(1-gf[0,0]):.6f}')
print(f'FCI: bath-rest coupling {norm(coup):.6f}, rest occupations {fmt(occf)}')
print(f'FCI: cluster trace per spin {gf[0,0] + U[:,0] @ Df @ U[:,0]:.6f}')

# fragment larger than N, with degenerate singular values
mol2, mf2, Sh2, _ = rhf('6-31g')
r2 = analyse(Sh2 @ mf2.mo_coeff[:, :2], 4)
assert r2['nb'] == 2 and r2['n0'] == 2 and r2['n1'] == 0 and not r2['core']
# inversion symmetry of the orbitals holds to SCF convergence
assert abs(r2['le'].sum() - 1) < 1e-6
G = np.array([[1, -1], [1, 1]]) / np.sqrt(2)
Ur, Vr, g2 = r2['b'] @ G, r2['v'] @ G, r2['g']
assert norm(r2['s'][0] * Ur @ Vr.conj().T - g2[4:, :4]) < 1e-6
Ar, Dr = Vr.conj().T @ g2[:4, :4] @ Vr, Ur.conj().T @ g2[4:, 4:] @ Ur
assert abs(Ar[0, 1]) > 0.1 and norm(Dr - (np.eye(2) - Ar)) < 1e-6
print(f'RHF/6-31G, L=8, N=2, fragment H1+H2, nF=4, E_RHF {mf2.e_tot:.6f} Ha')
print('lambda:', fmt(r2['lam']))
print('s:', fmt(r2['s']))
print(f"nb {r2['nb']}, n0 {r2['n0']}, n1 {r2['n1']}, cluster {4 + r2['nb']} orbitals, "
      f"{r2['ncl']:.6f} electrons per spin")
print(f"filling {r2['ncl'] / (4 + r2['nb']):.6f}, rest occupations {fmt(r2['occR'])}")
print(f'SVD rotated by 45 deg: diag V^+AV {fmt(np.diag(Ar))}, |offdiag| {abs(Ar[0,1]):.6f}')
print(f'tr V^+AV + tr U^+DU {np.trace(Ar + Dr).real:.6f}')
print('all assertions hold')
```

It prints:

```
random determinants L=7: cases 36, nb=nF in 12, half filled in 12
filled fragment orbital L=7 N=3 nF=2: nb 1, n1 1, cluster 3 orbitals, 2.000000 electrons
H4 spacing 1.8 bohr, RHF/STO-3G, Lowdin, L=4, N=2 per spin, fragment H1
|P^2-P| in the raw AO basis 0.278946
gamma row 1: 0.513481 0.456293 0.006024 -0.203908
gamma row 2: 0.456293 0.486519 0.203908 0.006024
gamma row 3: 0.006024 0.203908 0.486519 0.456293
gamma row 4: -0.203908 0.006024 0.456293 0.513481
nb 1, n0 0, n1 0
lambda 0.513481, 1-lambda 0.486519, s 0.499818, s^2 0.249818
sqrt(lambda) 0.716576, sqrt(1-lambda) 0.697509
bath orbital: 0.000000 0.912919 0.012053 -0.407963
core orbital: 0.000000 0.284682 0.697458 0.657653
empty orbital: 0.000000 -0.292464 0.716524 -0.633292
rotated gamma, row frag: 0.513481 0.499818 0.000000 0.000000
rotated gamma, row bath: 0.499818 0.486519 0.000000 0.000000
rotated gamma, row core: 0.000000 0.000000 1.000000 0.000000
rotated gamma, row empty: 0.000000 0.000000 0.000000 0.000000
both spins: cluster 4 spin orbitals, 2.000000 electrons
Schmidt weights: 0.263663 0.249818 0.249818 0.236701
entropy 1.385567 nat, ln 4 = 1.386294
fragment number variance 0.499637, |overlap| rebuilt 1.00000000
E_nuc 2.407407 Ha, E_core (with E_nuc) -0.583420 Ha
h_cl ff fb bb: -0.817190 -0.280680 -0.742313 Ha
(ff|ff) (bb|bb) (ff|bb): 0.836298 0.730506 0.419314 Ha
(ff|fb) (fb|fb) (fb|bb): -0.010999 0.008815 -0.007983 Ha
cluster mean-field minimum -2.11342892 Ha at cos^2 = 0.51348
E_RHF -2.11342892 Ha
E cluster FCI -2.14128287 Ha, E full FCI -2.17541114 Ha
cluster lowering -0.027854 Ha = -0.7579 eV
full correlation -0.061982 Ha = -1.6866 eV
fraction 0.4494
FCI natural occupations per spin: 0.985790 0.959524 0.042812 0.011874
FCI: gamma_11 0.512597, s^2 0.217795, gamma_11(1-gamma_11) 0.249841
FCI: bath-rest coupling 0.026323, rest occupations 0.021324 0.977540
FCI: cluster trace per spin 1.001136
RHF/6-31G, L=8, N=2, fragment H1+H2, nF=4, E_RHF -2.168767 Ha
lambda: 0.000000 0.000000 0.044406 0.955594
s: 0.205996 0.205996 0.000000 0.000000
nb 2, n0 2, n1 0, cluster 6 orbitals, 2.000000 electrons per spin
filling 0.333333, rest occupations 0.000000 0.000000
SVD rotated by 45 deg: diag V^+AV 0.500000 0.500000, |offdiag| 0.455594
tr V^+AV + tr U^+DU 2.000000
all assertions hold
```
